# Valley-orbit levels and occupation statistics of shallow donors in 4H-SiC

The conduction band of 4H-SiC has its lowest minima at the M points of the hexagonal Brillouin zone. A donor electron can be bound to any of these minima, and the short-range part of the donor potential couples them. The problem finds the resulting levels, the conditions on which they rest, and their effect on the electron density of a compensated layer.

Spin-orbit coupling is neglected, so spin only doubles the number of states. The donor sits on a site with a threefold axis along $c$, and no magnetic field is present. For each minimum we keep the lowest bound orbital.

## (a) The Hamiltonian matrix

**How many valleys are there, and what form do symmetry and time reversal give to the matrix of $H$ between the valley orbitals?**

**Solution.** The zone has six M points on its boundary. The points $\mathbf k_M$ and $-\mathbf k_M$ differ by the reciprocal-lattice vector $2\mathbf k_M$, so they label the same Bloch states. This leaves three valleys, which the threefold rotation $R$ permutes cyclically.

Divide $\mathbf k$ space into three disjoint regions by assigning each $\mathbf k$ to its nearest M point, with equivalent M points counted as one. The rotation $R$ maps these regions onto one another. Let $|1\rangle$ be the lowest state of $H$ restricted to the conduction-band states of the first region, assumed nondegenerate. Define

$$|2\rangle=R|1\rangle,\qquad |3\rangle=R|2\rangle .$$

Without spin $R^3=1$, so $R|3\rangle=|1\rangle$ and no phase is left over. States from disjoint regions contain different Bloch waves, hence $\langle i|j\rangle=\delta_{ij}$. The envelopes need not be isotropic.

Since $R$ is unitary and commutes with $H$,

$$\langle 2|H|3\rangle=\langle 1|R^\dagger HR|2\rangle=\langle 1|H|2\rangle ,$$

and one more rotation gives $\langle 3|H|1\rangle=\langle 2|H|3\rangle$. The same argument makes the diagonal elements equal. Thus

$$H_{11}=H_{22}=H_{33}=E_0,\qquad H_{12}=H_{23}=H_{31}=V .$$

So far $V$ may be complex. Time reversal, which for spinless states is complex conjugation $K$, takes $\mathbf k$ to $-\mathbf k$. Because M is equivalent to $-$M, it maps each region onto itself. The state $K|1\rangle$ is then again the lowest state of region 1, so $K|1\rangle=e^{i\alpha}|1\rangle$. Replacing $|1\rangle$ by $e^{i\alpha/2}|1\rangle$ makes it real:

$$K\,e^{i\alpha/2}|1\rangle=e^{-i\alpha/2}e^{i\alpha}|1\rangle=e^{i\alpha/2}|1\rangle .$$

A rotation keeps a real function real, so all three orbitals are real, and so is $V$. With $V=-D$,

$$H=\begin{pmatrix}E_0&-D&-D\\-D&E_0&-D\\-D&-D&E_0\end{pmatrix}.$$

The sign of $D$ is not yet known.

## (b) Diagonalization

**Find the levels, their degeneracies and their valley amplitudes. Check the result by the characteristic polynomial.**

**Solution.** Let $J$ be the $3\times3$ matrix whose elements are all 1. The diagonal of $-DJ$ is $-D$, so $D$ must be added back there:

$$H=(E_0+D)I-DJ .$$

For amplitudes $c=(c_1,c_2,c_3)$, every component of $Jc$ equals $c_1+c_2+c_3$. There are two cases.

If $c_1=c_2=c_3$, then $Jc=3c$. The normalized state and its energy are

$$|s\rangle=\frac{|1\rangle+|2\rangle+|3\rangle}{\sqrt3},\qquad E_s=E_0+D-3D=E_0-2D .$$

If $c_1+c_2+c_3=0$, then $Jc=0$. This condition leaves a two-dimensional space, with orthonormal basis

$$|e_1\rangle=\frac{|2\rangle-|3\rangle}{\sqrt2},\qquad |e_2\rangle=\frac{2|1\rangle-|2\rangle-|3\rangle}{\sqrt6},\qquad E_e=E_0+D .$$

The spectrum is therefore one symmetric singlet and one twofold-degenerate level, separated by

$$E_e-E_s=3D .$$

The sum of the levels is $(E_0-2D)+2(E_0+D)=3E_0$, equal to the trace. With $x=E-E_0$, the matrix $EI-H$ has $x$ on the diagonal and $D$ elsewhere, so

$$\det(EI-H)=x^3-3D^2x+2D^3=(x+2D)(x-D)^2 ,$$

which confirms the levels and the double root.

The basis of the doublet is a matter of choice: any rotation between $|e_1\rangle$ and $|e_2\rangle$ serves as well. With spin, the singlet holds two states and the doublet four.

The word "symmetric" refers to $R$ and to the amplitudes in this gauge. If the site also has vertical mirror planes, take the mirror $\sigma$ that preserves valley 1, with $\sigma|1\rangle=\eta|1\rangle$ and $\eta=\pm1$. From $\sigma R=R^{-1}\sigma$ it follows that $\sigma|2\rangle=\eta|3\rangle$, hence $\sigma|s\rangle=\eta|s\rangle$. The singlet is of type $A_1$ for $\eta=1$ and $A_2$ for $\eta=-1$.

## (c) What protects the doublet

**Is it enough that the three couplings have equal magnitude? Find the splitting of the doublet when $V$ is complex, and when one valley is shifted in energy by $d$.**

**Solution.** Changing the sign of $|1\rangle$ changes the signs of $H_{12}$ and $H_{31}$ but not of $H_{23}$. The levels cannot depend on this choice, and the product $H_{12}H_{23}H_{31}$ is indeed unchanged. Its phase carries physical information that the magnitudes lack.

Suppose the threefold axis remains but time reversal is broken, with $V=|V|e^{i\theta}$. Try amplitudes $(1,w,w^2)$ with $w=e^{2\pi im/3}$ and $m=0,\pm1$. The first row of the eigenvalue equation reads

$$E_m=E_0+Vw+V^*w^2=E_0+2|V|\cos\!\left(\theta+\frac{2\pi m}{3}\right),$$

because $w^2=w^*$. The other rows are the same equation multiplied by $w$ and $w^2$. The states $m=\pm1$ differ by

$$|E_{1}-E_{-1}|=4|V|\,|\sin\theta|\,\sin\frac{2\pi}{3}=2\sqrt3\,|\mathrm{Im}\,V| .$$

For real $V$ this vanishes. The formula compares the pair $m=\pm1$ only. The set of three levels depends on the phase through $3\theta$, the phase of the product $H_{12}H_{23}H_{31}$, and two levels coincide exactly when that product is real; at $\theta=\pi/3$ or $2\pi/3$ the coinciding pair is $m=0$ and one of $m=\pm1$. For any other phase all three levels differ, so equal magnitudes are not enough. The rotation makes the couplings equal, and time reversal makes the pair $m=\pm1$ degenerate.

Now keep $V=-D$ and add $d\,|1\rangle\langle1|$, as a strain that lowers the threefold symmetry might do. The state $|e_1\rangle$ has no weight in valley 1 and stays at $E_0+D$. The state $|e_2\rangle$ has weight $4/6=2/3$ there, so for $|d|\ll3|D|$ the doublet splits by $2|d|/3$ to first order. The next term comes from mixing with the singlet, through the element

$$\langle s|1\rangle\,d\,\langle1|e_2\rangle=\frac{1}{\sqrt3}\,\frac{2}{\sqrt6}\,d=\frac{\sqrt2}{3}\,d .$$

It moves $|e_2\rangle$ by $(2d^2/9)/(3D)=2d^2/(27D)$.

## (d) Which level is lowest?

**Does symmetry fix the sign of $D$? Examine a short-range attractive core on a triangular lattice whose band has minima at its three M points.**

**Solution.** Let the core lower the energy of the donor site by $u>0$. By symmetry the three valley orbitals have equal amplitude $f$ at that site. If $f\neq0$ and the core supplies the coupling, then

$$V=-uf^2,\qquad D=uf^2>0 ,$$

and the singlet is lowest.

Next, place the attraction $u$ on three neighbours of the donor instead, at $\mathbf a_1$, $\mathbf a_2-\mathbf a_1$ and $-\mathbf a_2$, which $R$ permutes. The M points have $(\mathbf k\cdot\mathbf a_1,\mathbf k\cdot\mathbf a_2)=(\pi,0),\,(0,\pi),\,(\pi,\pi)$. Their Bloch phases on the three sites are

$$(-1,-1,+1),\qquad(+1,-1,-1),\qquad(-1,+1,-1).$$

The scalar product of any two of these rows is $-1$. If the envelope has about the same value $f'$ on the ring for all valleys, then $V\approx-u f'^2(-1)=+uf'^2$, so $D<0$ and the doublet is lowest. An attractive potential can thus give either order. Symmetry fixes the pattern of one level plus two, and the distribution of the core potential relative to the Bloch functions fixes the order.

These statements were tested by diagonalizing a periodic lattice of $30\times30$ sites. The hopping is $+t$ to nearest and $+0.5t$ to second neighbours, which puts the band minima at M with a mass ratio of 2.33. A Gaussian well of depth $1.0t$ and width (standard deviation) 4 lattice spacings binds the electron. The couplings were computed from three separate valley solutions, and the resulting splitting was compared with the full spectrum.

- With $u=0.025t$ on the donor site, $D=0.001004t$. The formula gives $3D=0.003012t$ and the full spectrum $0.003031t$, a deviation of 0.62% relative to $3D$.
- With $u=0.1t$ on the donor site the deviation is 2.33%. Most of it comes from excited envelope states, which the three-state model omits. Their effect on the energies starts at second order in $u$, while the splitting is of first order, so this part of the relative error is roughly proportional to $u$. A smaller part comes from lattice $\mathbf k$ points equally near two M points, which the valley solutions leave out.
- With $u=0.025t$ on each ring site, $D=-0.000879t$ and the doublet is lowest. The full splitting is $0.002653t$, against $3|D|=0.002637t$.
- With $0.1t$ on the donor site and $0.025t$ on a single neighbour, the threefold axis is lost and the doublet splits by $0.002255t$.
- With $0.1t$ on the donor site and imaginary hopping of magnitude $0.01t$ around the ring, the axis survives but time reversal does not. The doublet splits by $0.004744t$, while $2\sqrt3|\mathrm{Im}V|=0.004859t$.

The lattice tests the mechanism; it does not represent the band structure of SiC.

## (e) Occupation of the donor

**Let a donor hold at most one electron. Find the ratio of neutral to ionized donors, and the neutrality condition with compensating acceptors.**

**Solution.** Let $\mu$ be the chemical potential. The empty donor has statistical weight 1. The occupied donor has two spin states in the singlet and four in the doublet, so the ratio of neutral to ionized donors is

$$\frac{N^0}{N^+}=2e^{(\mu-E_s)/kT}+4e^{(\mu-E_s-3D)/kT}=g\,e^{(\mu-E_s)/kT},$$

$$g=2\left(1+2e^{-3D/kT}\right).$$

For $D>0$, $g$ tends to 2 when $kT\ll3D$ and to 6 when $kT\gg3D$. The fraction of neutral donors with the electron in the doublet is $4e^{-3D/kT}/g=1-2/g$. For $D<0$ it is natural to refer energies to the doublet, and the same sum then gives the factor $4+2e^{-3|D|/kT}$, which runs from 4 to 6.

Measure energies from the conduction-band edge and let $b=-E_s$ be the binding energy of the singlet. For a nondegenerate electron gas $n=N_ce^{\mu/kT}$. Each principal direction of an ellipsoidal valley contributes a Gaussian integral,

$$\int\frac{dk}{2\pi}\,e^{-\hbar^2k^2/(2m_ikT)}=\left(\frac{2\pi m_ikT}{h^2}\right)^{1/2},$$

so that three valleys and two spins give

$$N_c=6\left(\frac{2\pi m kT}{h^2}\right)^{3/2},\qquad m=(m_1m_2m_3)^{1/3}.$$

Eliminating $\mu$ gives $N^0/N^+=g(n/N_c)e^{b/kT}$. In an n-type layer with negligible hole density, all $N_A$ acceptors are negatively charged. With donor kinds labelled by $s$, neutrality requires

$$n+N_A=\sum_s\frac{N_s}{1+g_s\,(n/N_c)\,e^{b_s/kT}} .$$

The left side rises with $n$ and the right side falls, so for $\sum_sN_s>N_A$ there is one solution.

## (f) A compensated drift layer

**Evaluate the levels and the electron density for parameters in the regime of nitrogen donors in 4H-SiC. How much does the doublet matter?**

**Solution.** Nitrogen occupies hexagonal and cubic sites, which bind differently. We take rough typical values, rounded: $b=60$ meV and $D=3$ meV for hexagonal sites, $b=120$ meV and $D=15$ meV for cubic sites. Each kind has density $5\times10^{15}$ cm$^{-3}$, and $N_A=1\times10^{15}$ cm$^{-3}$. The masses are 0.6, 0.3 and 0.3 electron masses.

From $E_0=-b+2D$, the hexagonal valley energy is $-60+6=-54$ meV and the doublet lies at $-54+3=-51$ meV. For the cubic site $E_0=-120+30=-90$ meV and the doublet lies at $-90+15=-75$ meV. The separations are 9 and 45 meV.

At 300 K, $kT=25.85$ meV and $N_c=1.749\times10^{19}$ cm$^{-3}$. The degeneracy factors are

$$g_h=2(1+2e^{-9/25.85})=4.82,\qquad g_c=2(1+2e^{-45/25.85})=2.70 .$$

The doublet holds 58.5% of the electrons on neutral hexagonal donors and 26.0% of those on cubic ones. The neutrality condition gives $n=8.30\times10^{15}$ cm$^{-3}$. To verify this, $n/N_c=4.745\times10^{-4}$, and the ratios $N^0/N^+$ are

$$4.82\times4.745\times10^{-4}\,e^{60/25.85}\approx0.023,\qquad 2.70\times4.745\times10^{-4}\,e^{120/25.85}\approx0.133 .$$

The ionized densities are then $4.89\times10^{15}$ and $4.41\times10^{15}$ cm$^{-3}$. Their sum less $N_A$ is $8.30\times10^{15}$ cm$^{-3}$.

The table compares this treatment with fixed factors, all other inputs being held. Densities are in $10^{15}$ cm$^{-3}$.

| $T$ (K) | $g_h$ | $g_c$ | $n$ | $n$, $g=2$ | $n$, $g=6$ |
|---|---|---|---|---|---|
| 150 | 3.99 | 2.12 | 3.43 | 3.79 | 3.00 |
| 300 | 4.82 | 2.70 | 8.30 | 8.49 | 7.78 |
| 450 | 5.17 | 3.25 | 8.87 | 8.93 | 8.79 |

Ignoring the doublet ($g=2$) overestimates $n$ by about 10% at 150 K, 2% at 300 K and 0.6% at 450 K. Treating all six states as degenerate ($g=6$) underestimates it by about 13%, 6% and 0.9%. Both errors are smaller at 300 and 450 K than at 150 K although $g$ is larger, because $n$ approaches its ceiling $\sum_sN_s-N_A=9\times10^{15}$ cm$^{-3}$ and few neutral donors remain. The fall is not steady: the error of $g=6$ first grows, to about 16% near 200 K.

An independent solution with Fermi-Dirac band occupation and an explicit sum over donor states differs in $n$ by at most 0.005% at these temperatures.

## (g) Where the model fails

**Estimate the main omissions for this layer. Which would matter in a device?**

**Solution.** A hydrogenic donor with relative permittivity 10 and the mean mass has binding energy 51.4 meV and radius 1.40 nm. The binding is close to the hexagonal valley energy, 54 meV below the band, but well short of the 90 meV assumed for the cubic site. In the model, that excess belongs to the diagonal energy $E_0$.

*Excited donor shells.* The $n=2$ shell has four orbitals in each of three valleys, or 24 states with spin, at about 12.9 meV below the band. Included with its full Boltzmann weight, it lowers $n$ by 2.5% at 150 K, 1.8% at 300 K and 1.0% at 450 K. These figures are not a converged estimate. The $n=3$ shell has 54 states at about 5.7 meV below the band and weighs more than the $n=2$ shell at all three temperatures, and the sum over all shells of an isolated donor diverges. States bound by less than about $kT$ must be treated together with the free electrons, whose density of states the donor also changes.

*The second conduction band.* We place it 120 meV above the first, again a rough value, with the same density of states. As a reservoir for free electrons it changes $n$ by less than 0.1%. Its effect on the donor levels can be larger. Suppose the orbitals of the second band have the same $3\times3$ matrix as those of the first, raised by the band separation, and every coupling between an orbital of the first band and one of the second equals $-D$. This coupling matrix is $-DJ$, which gives zero on the doublet and $-3D$ on the singlet. With $G$ the band separation, the lower root of the resulting two-level problem shifts the singlet by

$$\frac{G-\sqrt{G^2+36D^2}}{2}.$$

This is $-0.67$ meV for the hexagonal site and $-15$ meV for the cubic one. The doublet stays degenerate, but the cubic separation grows from 45 to 60 meV and is no longer $3D$. If the separation is instead taken from a measured spectrum, such a shift is already contained in it, and $g$ should be computed from that separation.

*Strain.* A 1 meV shift of one valley splits the doublet by 0.690 meV at the hexagonal site and 0.672 meV at the cubic site. The estimate $2d/3+2d^2/(27D)$ gives 0.691 and 0.672 meV. Both are small beside $kT$ here.

*Doping and field.* Donor orbitals overlap strongly near $6\times10^{18}$ cm$^{-3}$ by the Mott estimate $(0.26/a)^3$, with $a$ the donor radius. The layer lies far below this; heavily doped contact layers may not, and isolated donor levels then lose their meaning. A field of 0.001 MV/cm drops 0.14 meV across a donor radius, but 1 MV/cm drops 140 meV, well above the hexagonal binding energy. The cubic donor is more compact, so the drop across it is smaller, but still comparable with its binding energy. The electron density found here applies only to the neutral part of a drift layer. In a depletion region the neutrality condition fails at any field, and the bound levels themselves are lost well below 1 MV/cm. The top of the barrier of $-e^2/(4\pi\varepsilon r)-eFx$ lies at $-2\sqrt{e^3F/(4\pi\varepsilon)}$, and it reaches a level bound by $b$ at $F=\pi\varepsilon b^2/e^3$, about 0.06 MV/cm for 60 meV and 0.25 MV/cm for 120 meV.

For a real nitrogen-doped layer, the parameters above indicate scale rather than precise values. The division of donors between the two sites and the degree of compensation vary with growth, and both enter $n$ directly. In the neutral layer at 300 K, the second band as a reservoir changes $n$ by less than 0.1%, while the effect of the excited shells is not settled by the estimate above. The singlet shifts of $-0.67$ and $-15$ meV from the assumed coupling to the second band would lower $n$ by about 6% at 150 K, 3% at 300 K and 0.3% at 450 K. At 300 K this exceeds the error of ignoring the doublet, so it matters if the binding energies are calculated rather than measured.

## Computed results

```
Lattice: 30 x 30 sites, t2/t1 = 0.50
Lattice well: depth 1.0 t, width 4.0 sites
Lattice valley mass ratio: 2.333
Site core -0.025 t: D = 0.001004 t
  splitting, full = 0.003031 t, 3D = 0.003012 t
  deviation = 0.62 %
Site core -0.1 t: deviation = 2.33 %
Ring core -0.025 t per site: D = -0.000879 t (doublet lowest)
  splitting, full = 0.002653 t, 3|D| = 0.002637 t
Broken threefold axis: doublet split = 0.002255 t
Loop current 0.01 t: doublet split, full = 0.004744 t
  2 sqrt(3) |Im V| = 0.004859 t
Donors per site type = 5.0e+15, acceptors = 1.0e+15 cm^-3
Masses = [0.6, 0.3, 0.3] m_e; relative permittivity = 10.0
hexagonal: D = 3.0 meV, valley energy = -54.0 meV
  singlet = -60.0, doublet = -51.0, -51.0 meV
  separation 3D = 9.0 meV
cubic: D = 15.0 meV, valley energy = -90.0 meV
  singlet = -120.0, doublet = -75.0, -75.0 meV
  separation 3D = 45.0 meV
T = 150 K: kT = 12.93 meV, Nc = 6.185e+18 cm^-3
  g hexagonal = 3.994, g cubic = 2.123
  neutral donors in doublet: hexagonal 49.9 %, cubic 5.8 %
  n = 3.4313e+15 cm^-3; g=2: 3.7888e+15; g=6: 2.9965e+15
  Boltzmann error in n = 0.0048 %
  change of n: n=2 shell -2.53 %, second band 0.00 %
T = 300 K: kT = 25.85 meV, Nc = 1.749e+19 cm^-3
  g hexagonal = 4.824, g cubic = 2.702
  neutral donors in doublet: hexagonal 58.5 %, cubic 26.0 %
  n = 8.2994e+15 cm^-3; g=2: 8.4935e+15; g=6: 7.7834e+15
  Boltzmann error in n = 0.0012 %
  change of n: n=2 shell -1.76 %, second band 0.07 %
T = 450 K: kT = 38.78 meV, Nc = 3.214e+19 cm^-3
  g hexagonal = 5.171, g cubic = 3.253
  neutral donors in doublet: hexagonal 61.3 %, cubic 38.5 %
  n = 8.8695e+15 cm^-3; g=2: 8.9264e+15; g=6: 8.7870e+15
  Boltzmann error in n = 0.0001 %
  change of n: n=2 shell -0.98 %, second band 0.06 %
Hydrogenic binding = 51.4 meV, radius = 1.40 nm
n=2 shell binding = 12.9 meV
Overlap (Mott) density estimate = 6.40e+18 cm^-3
Second band taken 120 meV above the first
hexagonal: 1 meV valley shift splits doublet by 0.690 meV
  singlet shift by equal second-band coupling = -0.67 meV
cubic: 1 meV valley shift splits doublet by 0.672 meV
  singlet shift by equal second-band coupling = -15.00 meV
Field 0.001 MV/cm: drop over donor radius = 0.140 meV
Field 1 MV/cm: drop over donor radius = 140.003 meV
```
